# Why GaN-to-silicon Johnson ratios of 27.5 and 756 agree

**Question**

I am comparing GaN with silicon for high-frequency power transistors. One table gives a Johnson figure of merit for GaN of 27.5 relative to silicon. Another gives 756. Both seem to start from the same data:

- GaN: critical field 3.3 MV/cm, carrier velocity $2.5\times10^7$ cm/s
- silicon: critical field 0.3 MV/cm, carrier velocity $1\times10^7$ cm/s

I can get 27.5 by multiplying field by velocity and dividing one material by the other. I also notice that 756 is close to $27.5^2$, but I don't see why anyone would square it. Is one of the tables wrong? And if I build the two transistors, is GaN better by 27.5 or by 756?

**Answer**

Neither table is wrong. One compares a voltage multiplied by a frequency, the other a power multiplied by a reactance and by a frequency squared. The second quantity is the square of the first. To see this, and to see what each number promises, derive both from the same simple device.

**The voltage–frequency product**

Take a drift region of length $L$ that carriers must cross. Assume that at the highest permitted voltage the field equals the critical field $E_c$ everywhere in it, and that carriers cross at constant velocity $v$. The peak voltage is

$$V_m=\int_0^L E\,dx=E_cL ,$$

and the transit time is $\tau=L/v$.

The cutoff frequency $f_T$ is the frequency at which the current gain falls to one. Suppose the output current has a small alternating part of amplitude $i$. Carriers stay in the region for a time $\tau$, so when the current changes little during $\tau$, the charge in transit has an alternating part of amplitude $i\tau$. Assume that the input must supply an equal control charge, and that no other charge or delay matters. A charge of amplitude $i\tau$ varying at frequency $f$ needs an input current of amplitude $2\pi f\,i\tau$. The gain is therefore

$$\frac{i}{2\pi f\,i\tau}=\frac{1}{2\pi f\tau}.$$

This is a low-frequency law. Extending it to a gain of one defines the cutoff frequency used here:

$$f_T=\frac{1}{2\pi\tau}=\frac{v}{2\pi L}.$$

A longer region withstands more voltage but is slower. In the product the length cancels:

$$V_mf_T=E_cL\,\frac{v}{2\pi L}=\frac{E_cv}{2\pi}\equiv J .$$

Within this model, $J$ depends on the material alone. Its unit is V/s, or equally THz V, where 1 THz V is $10^{12}$ V/s. For GaN,

$$J=\frac{(3.3\times10^6\ \text{V/cm})(2.5\times10^7\ \text{cm/s})}{2\pi}=13.13\ \text{THz V},$$

and for silicon the same formula gives 0.4775 THz V. In the ratio the factors $2\pi$ cancel:

$$\frac{J_\text{GaN}}{J_\text{Si}}=\frac{3.3}{0.3}\times\frac{2.5}{1}=11\times2.5=27.5 .$$

This is the first table. A table that leaves out $2\pi$ in both materials gets the same ratio.

**Where the square comes from**

To speak of power we also need a current. Treat the region as a parallel-plate capacitor of area $A$ and permittivity $\varepsilon$, so that $C=\varepsilon A/L$. At the peak voltage its charge is $CV_m$. Take the peak current to be the one that carries this charge across in one transit time:

$$I_m=\frac{CV_m}{\tau}=2\pi f_TCV_m ,$$

where the last step uses $1/\tau=2\pi f_T$. The size of the capacitor's reactance at the cutoff frequency is

$$X_c=\frac{1}{2\pi f_TC},$$

so the current is simply $I_m=V_m/X_c$. Define $P_m=V_mI_m$. Then

$$P_m=\frac{V_m^2}{X_c}\quad\Longrightarrow\quad P_mX_c=V_m^2 .$$

Multiplying both sides by $f_T^2$,

$$P_mX_cf_T^2=(V_mf_T)^2=J^2 .$$

The square is the familiar square in "power equals voltage squared over resistance", with a reactance in place of the resistance. The frequency is squared along with the voltage so that the length cancels again. Area and permittivity have gone too, because both enter only through $X_c$.

The second ratio is therefore

$$\frac{J_\text{GaN}^2}{J_\text{Si}^2}=\left(\frac{55}{2}\right)^2=\frac{3025}{4}=756.25 ,$$

which the table rounds to 756. Apart from that rounding, the two entries contain the same information. They also rank materials in the same order, since squaring preserves the order of positive numbers. What you must not do is set 27.5 for one material beside a squared ratio for another.

One caution about $P_m$: it is peak voltage times peak current. It is not the radio-frequency power delivered to a load.

**Two devices built to the same specification**

Your last question has an answer only after you say what is held fixed. Let both devices have $f_T=20$ GHz and $X_c=500$ ohm.

The cutoff frequency fixes the length, $L=v/(2\pi f_T)$. For GaN,

$$L=\frac{2.5\times10^7\ \text{cm/s}}{2\pi\times20\times10^9\ \text{s}^{-1}}=1.989\ \mu\text{m}.$$

The voltage, current and power follow:

$$V_m=E_cL=656.5\ \text{V},$$

$$I_m=\frac{656.5\ \text{V}}{500\ \text{ohm}}=1.313\ \text{A},$$

$$P_m=656.5\ \text{V}\times1.313\ \text{A}=862\ \text{W}.$$

For silicon the same steps give $L=0.796$ µm, $V_m=23.87$ V, $I_m=0.0477$ A and $P_m=1.140$ W. Both transit times are 7.96 ps, as they must be at equal $f_T$.

The voltage ratio is 27.5. At equal reactance the current has the same ratio, because $I_m=V_m/X_c$. The power contains both factors, so its ratio is $27.5\times27.5=756.25$. GaN is "27.5 times better" in voltage and "756 times better" in $P_m$, and these are two statements about the same pair of devices.

Other comparisons distribute the advantage differently. Keep the tabulated fields and velocities fixed. At equal length, GaN has 11 times the voltage and 2.5 times the cutoff frequency. At equal voltage, the whole factor 27.5 appears in the cutoff frequency.

**When the power ratio is not the square**

The condition of equal reactance matters. Suppose instead that the devices have equal area. Insert $C=\varepsilon A/L$, $V_m=E_cL$ and $\tau=L/v$ into the current:

$$I_m=\frac{CV_m}{\tau}=\frac{\varepsilon A}{L}\,E_cL\,\frac{v}{L}=\frac{\varepsilon AE_cv}{L}.$$

Then

$$P_m=V_mI_m=E_cL\,\frac{\varepsilon AE_cv}{L}=\varepsilon AE_c^2v .$$

The velocity now enters once, not twice, and the permittivity remains. Setting the relative permittivities in the model to 8.9 for GaN and 11.7 for silicon,

$$\frac{P_\text{GaN}}{P_\text{Si}}=\frac{8.9}{11.7}\times11^2\times2.5=230.1 .$$

This doesn't contradict $P_mX_cf_T^2=J^2$. At equal cutoff frequency the reactances are now different, and the identity includes them. In the equal-reactance example the areas were different instead: 401.8 µm² for GaN and 122.3 µm² for silicon.

**How firm are the numbers?**

The arithmetic gives 756.25, but the materials are not known that well. If a ratio changes by a small fraction $\delta$, its square changes by

$$(1+\delta)^2-1=2\delta+\delta^2\approx2\delta ,$$

so squaring doubles a small relative error. The silicon field, given to one figure, shows the effect. With 0.25 MV/cm the two ratios are 33.0 and 1089; with 0.35 MV/cm they are 23.6 and 556. All other inputs are held fixed here.

*Velocity.* The value $2.5\times10^7$ cm/s is close to a peak velocity for electrons in GaN. At the much higher fields near breakdown they are slower. A rough high-field value of $1.5\times10^7$ cm/s lowers the ratios to 16.5 and 272. Using a peak velocity together with a breakdown field therefore favours GaN.

*Temperature.* Carriers also slow down in a hot device. If the GaN velocity alone falls by an assumed 15%, the original ratios become 23.4 and 546. A similar fall in silicon would largely cancel this change in the ratios, though both devices would have a smaller $J$.

*Field shape.* The uniform field is an idealization that the peak current itself disturbs. The mobile charge in transit is $I_m\tau=CV_m=\varepsilon AE_c$. If it is spread evenly through the region, Gauss's law gives a change of field from one end to the other of

$$\Delta E=\frac{I_m\tau}{\varepsilon A}=E_c ,$$

which is as large as the field itself. Fixed charge of opposite sign could keep the field uniform at peak current, but would leave it sloping when the current is off. For a field falling linearly from $E_c$ to zero,

$$V_m=\int_0^LE_c\left(1-\frac{x}{L}\right)dx=\frac{E_cL}{2}.$$

At the same $v$ and $L$, this halves $V_mf_T$: the peak voltages become 328.3 V for GaN and 11.94 V for silicon. Since both materials lose the same factor, the ratio 27.5 survives. If the current is again set by $V_m/X_c$, then $P_mX_cf_T^2$ falls to a quarter in both, and 756.25 survives as well.

**The critical field depends on length**

Breakdown occurs when carriers create new electron–hole pairs fast enough to sustain the current without outside supply. Let $\alpha$ and $\beta$ be the numbers of pairs created per unit length by one electron and by one hole. In a uniform field both are constant, if we neglect the distance a carrier needs to gain energy.

Let electrons move towards increasing $x$ and holes the other way. Scale the total current to one, so that electrons carry $j$ and holes carry $1-j$. Each created pair adds to the electron current:

$$\frac{dj}{dx}=\alpha j+\beta(1-j)=(\alpha-\beta)j+\beta .$$

With no electrons entering at $x=0$, we have $j(0)=0$, and the solution is

$$j(x)=\frac{\beta}{\alpha-\beta}\left[e^{(\alpha-\beta)x}-1\right].$$

With no holes entering at $x=L$, electrons carry all the current there, so $j(L)=1$. Hence

$$e^{(\alpha-\beta)L}=1+\frac{\alpha-\beta}{\beta}=\frac{\alpha}{\beta},
\qquad
L=\frac{\ln(\alpha/\beta)}{\alpha-\beta}.$$

The coefficients rise steeply with field. To illustrate the effect in silicon, I choose the following rough model forms; their digits define the example and are not a claim of measured accuracy:

$$\alpha=7.0\times10^5\,e^{-1.23/E}\ \text{cm}^{-1},\qquad
\beta=1.6\times10^6\,e^{-2.00/E}\ \text{cm}^{-1},$$

with $E$ in MV/cm. Solving for the example's length of 0.796 µm gives $E=0.358$ MV/cm. At that field $\alpha\approx2.3\times10^4$ cm⁻¹ and $\beta\approx6.0\times10^3$ cm⁻¹.

So this short silicon region withstands more than the tabulated 0.3 MV/cm. With the GaN field left at 3.3 MV/cm, the ratios fall to 23.0 and 530. This measures the sensitivity to the silicon value; it is not a corrected comparison, because the GaN field depends on length too.

**Heat limits the GaN example**

Suppose each device is biased at half its peak voltage and half its peak current. With no signal it dissipates

$$\frac{V_m}{2}\,\frac{I_m}{2}=\frac{P_m}{4},$$

which is 215.5 W for GaN and 0.285 W for silicon.

For a simple estimate, let the heat leave a hemisphere of radius $a$ and spread into a thick substrate of constant thermal conductivity $\kappa$. Choose $a$ so that $\pi a^2$ equals the device area $A$. At radius $r$ the heat crosses an area $2\pi r^2$, so the thermal resistance is

$$R=\int_a^\infty\frac{dr}{2\pi\kappa r^2}=\frac{1}{2\pi\kappa a}.$$

With rough conductivities of 200 W/(m K) for GaN and 150 W/(m K) for silicon, $R$ is 70.4 K/W and 170.1 K/W. The silicon device would warm by 48.5 K. For GaN the formula gives about 15,000 K. That is not a predicted temperature: it says that the device cannot run continuously at this bias.

For a rise of 150 K, the GaN device may dissipate only 2.13 W, about one hundredth of what the bias requires. The silicon device may dissipate 0.88 W. At equal temperature rise, the permitted heat therefore differs by a factor of about 2.4, not 756. The hemisphere makes the cooling look somewhat too good: a flat circular source of the same area $A$ on the surface has about 1.6 times the thermal resistance if its temperature is uniform, and twice the resistance at its hottest point if its heating is uniform. Either change lowers both permitted powers by the same factor and leaves their ratio unchanged. The conductivity also falls as the material warms, which lowers both powers further. The estimate is for compact devices of the areas found above; a different layout or substrate needs its own calculation.

**Beside real transistors**

The fields and velocities you quote are rough table values, with the reservations above about the GaN peak velocity and the dependence of the fields on length. The 656.5 V in the example follows from the tabulated field. It is not a supply voltage to use, and a real GaN region of that length may break down below it. In a lateral transistor the field is concentrated near the gate edge instead of being uniform, and heat and reliability demand further margin. Even the linear field profile above halves the voltage; a more sharply peaked field costs more.

Use 27.5 when you compare voltage at a given cutoff frequency, and 756 when you compare $P_m$ at a given cutoff frequency and reactance. Both are ratios of idealized electrical limits for the tabulated inputs, not predictions for two real transistors. The numerical output below gives the values for both devices.

## Computed values

```
Inputs and figures of merit
GaN: critical field 3.3 MV/cm, velocity 2.5e+07 cm/s
GaN: J = 13.1303 THz V, J^2 = 172.4043 (THz V)^2
GaN: rough relative permittivity 8.9, rough thermal conductivity 200 W/(m K)
Si: critical field 0.3 MV/cm, velocity 1.0e+07 cm/s
Si: J = 0.4775 THz V, J^2 = 0.2280 (THz V)^2
Si: rough relative permittivity 11.7, rough thermal conductivity 150 W/(m K)
field ratio = 11.0, velocity ratio = 2.5
ratio of J = 55/2 = 27.5
ratio of J^2 = 3025/4 = 756.25, rounded 756
Example: f_T = 20 GHz, X_c = 500 ohm
GaN: length 1.989 um, transit time 7.958 ps
GaN: V_m 656.51 V, I_m 1.3130 A, P_m 862.022 W
GaN: area 401.8 um^2, field change by mobile charge 3.30 MV/cm
Si: length 0.796 um, transit time 7.958 ps
Si: V_m 23.87 V, I_m 0.0477 A, P_m 1.140 W
Si: area 122.3 um^2, field change by mobile charge 0.30 MV/cm
voltage ratio 27.5, power ratio 756.25
power ratio at equal f_T and equal area = 230.1
Neglected effects, one at a time
GaN: V_m with triangular field = 328.26 V
Si: V_m with triangular field = 11.94 V
GaN velocity 1.5e+07 cm/s: ratios 16.5 and 272
GaN velocity 15% lower when hot: ratios 23.4 and 546
Si rough electron ionization: a 7.0e+05 1/cm, b 1.23 MV/cm
Si rough hole ionization: a 1.6e+06 1/cm, b 2.00 MV/cm
Si at its breakdown field: alpha 2.265e+04 1/cm, beta 6.042e+03 1/cm
Si breakdown field at example length 0.358 MV/cm: ratios 23.0 and 530
Si field 0.25 MV/cm: ratios 33.0 and 1089
Si field 0.35 MV/cm: ratios 23.6 and 556
GaN: bias heat 215.505 W, thermal resistance 70.4 K/W, linear rise 1.52e+04 K
GaN: heat allowed for 150 K rise = 2.13 W
Si: bias heat 0.285 W, thermal resistance 170.1 K/W, linear rise 48.5 K
Si: heat allowed for 150 K rise = 0.88 W
```
